# Low-temperature thermal Drude weight of the zero-field XX chain: verification in Python

```python
"""Thermal Drude weight of the zero-field spin-1/2 XX chain.

Result under test: Re kappa(omega) = pi * D * delta(omega), with
    D = pi kB^2 v T / (3 hbar) * [1 - (7 pi^2/10) (kB T/J)^2 + ...],
    v = J a / hbar,  H = J sum (Sx Sx + Sy Sy),  kB T << J.
J exchange, a site spacing, T temperature, kappa conductivity of one chain.
Tests use reduced units J = a = hbar = kB = 1; the example uses SI units.
"""
import numpy as np
import scipy.sparse as sp
from itertools import combinations
from scipy.integrate import quad
from scipy.constants import hbar, k as kB, pi


def thermal_weight(x):
    """f(1-f) for a Fermi function of reduced energy x."""
    return 0.25 / np.cosh(x / 2) ** 2


def momentum_average(function, points=8000):
    k = 2 * pi * (np.arange(points) + 0.5) / points
    return np.mean(function(np.cos(k), -np.sin(k)))


def drude_full(T):
    """Drude weight at any temperature from the fermion momentum sum."""
    return momentum_average(
        lambda e, v: e**2 * v**2 * thermal_weight(e / T)) / T**2


# ---- 1. Spin ring: current operator, conservation, correlations ----------
sites = 10
sx = sp.csr_matrix([[0, 0.5], [0.5, 0]], dtype=complex)
sy = sp.csr_matrix([[0, -0.5j], [0.5j, 0]])
sz = sp.csr_matrix([[0.5, 0], [0, -0.5]], dtype=complex)


def on_site(op, j):
    left = sp.identity(2**j, format="csr")
    right = sp.identity(2 ** (sites - j - 1), format="csr")
    return sp.kron(sp.kron(left, op), right, format="csr")


X = [on_site(sx, j) for j in range(sites)]
Y = [on_site(sy, j) for j in range(sites)]
Z = [on_site(sz, j) for j in range(sites)]
bonds = [X[j] @ X[(j + 1) % sites] + Y[j] @ Y[(j + 1) % sites]
         for j in range(sites)]
H = sum(bonds)
energy_current = sum(1j * (bonds[j - 1] @ bonds[j] - bonds[j] @ bonds[j - 1])
                     for j in range(sites))
three_spin = sum(Y[j - 1] @ Z[j] @ X[(j + 1) % sites]
                 - X[j - 1] @ Z[j] @ Y[(j + 1) % sites]
                 for j in range(sites))
spin_current = sum(X[j - 1] @ Y[j] - Y[j - 1] @ X[j] for j in range(sites))
assert abs(energy_current - three_spin).max() < 1e-12
commutator_size = abs(H @ energy_current - energy_current @ H).max()
assert commutator_size < 1e-12

T_ring, field = 1.0, 0.5
levels, vectors = np.linalg.eigh(H.toarray().real)
rho = (vectors * np.exp(-(levels - levels[0]) / T_ring)) @ vectors.T
total_sz = sum(Z).diagonal().real
rho_field = rho * np.exp(field * total_sz / T_ring)[None, :]


def ring_mean(density, operator):
    value = operator.multiply(density.T).sum() / np.trace(density)
    return value.real


variance_ring = ring_mean(rho, energy_current @ energy_current) / sites
variance_fermion = momentum_average(
    lambda e, v: e**2 * v**2 * thermal_weight(e / T_ring))
# finite-ring parity terms are exponentially small at this temperature
assert abs(variance_ring / variance_fermion - 1) < 2e-3
cross_operator = energy_current @ spin_current
cross_zero = ring_mean(rho, cross_operator) / sites
cross_field = ring_mean(rho_field, cross_operator) / sites
cross_fermion = momentum_average(
    lambda e, v: e * v**2 * thermal_weight((e - field) / T_ring))
assert abs(cross_zero) < 1e-10
assert abs(cross_field / cross_fermion - 1) < 5e-3

# ---- 2. Definition in time: current growth in a temperature gradient -----
length, centre, T_grad, slope = 240, 120, 0.1, 1e-5


def bond_matrix(b):
    m = np.zeros((length, length))
    m[b, b + 1] = m[b + 1, b] = 0.5
    return m


hop = np.full(length - 1, 0.5)
h_open = np.diag(hop, 1) + np.diag(hop, -1)
position = np.arange(length - 1) + 0.5 - centre
weighted = hop * (1 + slope * position) / T_grad
ev, U = np.linalg.eigh(np.diag(weighted, 1) + np.diag(weighted, -1))
start = (U / (np.exp(ev) + 1)) @ U.T
eh, W = np.linalg.eigh(h_open)
A, B = bond_matrix(centre - 1), bond_matrix(centre)
local_current = 1j * (A @ B - B @ A)
growth = []
for time in (25.0, 50.0):
    evolve = (W * np.exp(-1j * eh * time)) @ W.T
    state = evolve @ start @ evolve.conj().T
    current = np.sum(local_current * state.T).real
    growth.append(current / (T_grad * slope * time))
full_grad = drude_full(T_grad)
for g in growth:
    assert abs(g / full_grad - 1) < 1e-3

# ---- 3. Low-temperature law and its first correction ---------------------
second = quad(lambda x: x**2 * thermal_weight(x), -60, 60)[0]
fourth = quad(lambda x: x**4 * thermal_weight(x), -60, 60)[0]
assert abs(second - pi**2 / 3) < 1e-8
assert abs(fourth - 7 * pi**4 / 15) < 1e-6
T_low = 0.02
ratio_low = drude_full(T_low) / (pi * T_low / 3)
coefficient = (1 - ratio_low) / T_low**2
assert abs(ratio_low - 1) < 4e-3
assert abs(coefficient - 7 * pi**2 / 10) < 0.05  # next order is T^4

# ---- 4. Ising coupling: doublet projection and velocity change -----------
m = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1)
big_x = (raising + raising.T) / 2
planar = big_x[1, 2] / 0.5     # Sx of spin 3/2 in units of doublet sx
axial = m[1] / 0.5             # Sz of spin 3/2 in units of doublet sz
delta = axial**2 / planar**2
assert abs(delta - 0.25) < 1e-12

ring = 12
states = [sum(1 << i for i in c) for c in combinations(range(ring), ring // 2)]
index = {s: i for i, s in enumerate(states)}


def rotate(s):
    return ((s << 1) & (2**ring - 1)) | (s >> (ring - 1))


def ring_hamiltonian(ising):
    mat = np.zeros((len(states), len(states)))
    for s, i in index.items():
        for a in range(ring):
            b = (a + 1) % ring
            if (s >> a & 1) == (s >> b & 1):
                mat[i, i] += ising / 4
            else:
                mat[i, i] -= ising / 4
                mat[index[s ^ (1 << a) ^ (1 << b)], i] += 0.5
    return mat


def momentum_basis(q):
    columns, seen = [], set()
    for s in states:
        if s in seen:
            continue
        vec, r = np.zeros(len(states), complex), s
        for n in range(ring):
            vec[index[r]] += np.exp(-2j * pi * q * n / ring)
            seen.add(r)
            r = rotate(r)
        norm = np.linalg.norm(vec)
        if norm > 1e-8:
            columns.append(vec / norm)
    return np.array(columns).T


basis0, basis1 = momentum_basis(0), momentum_basis(1)


def lowest_gap(ising):
    mat = ring_hamiltonian(ising)
    e0, e1 = [np.linalg.eigvalsh(b.conj().T @ mat @ b)[0]
              for b in (basis0, basis1)]
    return e1 - e0


gap_xx, gap_xxz = lowest_gap(0.0), lowest_gap(delta)
assert abs(gap_xx - 2 * np.sin(pi / ring)) < 1e-9
bond_mean = momentum_average(lambda e, v: e * (e < 0))
assert abs(bond_mean + 1 / pi) < 1e-5
fock_factor = 1 - 2 * delta * bond_mean
# finite ring and higher orders in delta allow a few per cent
assert abs(gap_xxz / gap_xx - fock_factor) < 0.03

# ---- 5. Worked example, rough values in the regime of Cs2CoCl4 -----------
J_K, spacing, area, T = 3.0, 0.74e-9, 0.32e-18, 0.3
path = 100e-9
order_K, doublet_K = 0.2, 15.0
sound, phonon_path = 2000.0, 1e-3
velocity = J_K * kB * spacing / hbar
quantum = pi * kB**2 * T / (6 * hbar)
drude = pi * kB**2 * velocity * T / (3 * hbar)
# SI value from the momentum sum, restoring units independently
reduced_T = T / J_K
drude_sum = drude_full(reduced_T) * kB * (J_K * kB / hbar) ** 2 * spacing
full_ratio = drude_sum / drude
series_ratio = 1 - 7 * pi**2 / 10 * reduced_T**2
assert abs(full_ratio - series_ratio) < 0.01  # T^4 term
lifetime = path / velocity
kappa_spin = drude * lifetime / area
half_width = 1 / (2 * pi * lifetime)
debye = quad(lambda x: x**4 / (4 * np.sinh(x / 2) ** 2), 1e-6, 60)[0]
heat_capacity = 3 * kB / (2 * pi**2) * (kB * T / (hbar * sound))**3 * debye
kappa_phonon = heat_capacity * sound * phonon_path / 3

print("TESTS (reduced units J = a = hbar = kB = 1)")
print(f"Ring of {sites} spins, temperature: {T_ring:.1f}")
print(f"Largest element of [H, J_E]: {commutator_size:.1e}")
print(f"Current variance per site, spins: {variance_ring:.6f}")
print(f"Current variance per site, fermions: {variance_fermion:.6f}")
print(f"Energy-spin cross term, zero field: {abs(cross_zero):.1e}")
print(f"Cross term, field {field}, spins: {cross_field:.6f}")
print(f"Cross term, field {field}, fermions: {cross_fermion:.6f}")
print(f"Gradient test: {length} sites, temperature {T_grad}")
print(f"D from current growth, time 25: {growth[0]:.6f}")
print(f"D from current growth, time 50: {growth[1]:.6f}")
print(f"D from momentum sum: {full_grad:.6f}")
print(f"D from leading law: {pi * T_grad / 3:.6f}")
print(f"D(full)/D(law) at temperature {T_low}: {ratio_low:.6f}")
print(f"T^2 coefficient, from sum: {coefficient:.3f}")
print(f"T^2 coefficient, 7 pi^2/10: {7 * pi**2 / 10:.3f}")
print("EXAMPLE INPUTS (rough, regime of Cs2CoCl4)")
print(f"J/kB: {J_K:.1f} K")
print(f"Site spacing: {spacing * 1e9:.2f} nm")
print(f"Area per chain: {area * 1e18:.2f} nm^2")
print(f"Temperature: {T:.1f} K")
print(f"Chosen spin mean free path: {path * 1e9:.0f} nm")
print("EXAMPLE RESULTS")
print(f"kB T/J: {reduced_T:.2f}")
print(f"Velocity v: {velocity:.1f} m/s")
print(f"Thermal conductance quantum: {quantum * 1e12:.4f} pW/K")
print(f"D per chain, law: {drude:.3e} W m/(K s)")
print(f"D per cross-section, law: {drude / area:.3e} W/(m K s)")
print(f"Lifetime: {lifetime * 1e9:.3f} ns")
print(f"Half-width of broadened peak: {half_width * 1e-9:.3f} GHz")
print(f"Spin dc conductivity: {kappa_spin:.3f} W/(m K)")
print("NEGLECTED EFFECTS")
print(f"Finite T, D(full)/D(law): {full_ratio:.4f}")
print(f"Finite T, first correction only: {series_ratio:.4f}")
print(f"Ising ratio from doublet projection: {delta:.2f}")
print(f"Velocity factor, mean field: {fock_factor:.4f}")
print(f"Velocity factor, {ring}-site ring: {gap_xxz / gap_xx:.4f}")
print(f"Rough ordering temperature: {order_K:.1f} K")
print(f"Ordering temperature / T: {order_K / T:.2f}")
print(f"Rough upper doublet: {doublet_K:.0f} K")
print(f"Upper doublet Boltzmann factor: {np.exp(-doublet_K / T):.1e}")
print(f"Bare exchange / doublet gap: {J_K / planar**2 / doublet_K:.3f}")
print(f"Rough sound speed: {sound:.0f} m/s")
print(f"Chosen phonon path: {phonon_path * 1e3:.0f} mm")
print(f"Phonon heat capacity: {heat_capacity:.3f} J/(m^3 K)")
print(f"Phonon conductivity: {kappa_phonon:.3f} W/(m K)")
print("OK")
```

Running it gives:

```
TESTS (reduced units J = a = hbar = kB = 1)
Ring of 10 spins, temperature: 1.0
Largest element of [H, J_E]: 0.0e+00
Current variance per site, spins: 0.027713
Current variance per site, fermions: 0.027714
Energy-spin cross term, zero field: 6.0e-19
Cross term, field 0.5, spins: 0.006214
Cross term, field 0.5, fermions: 0.006219
Gradient test: 240 sites, temperature 0.1
D from current growth, time 25: 0.096670
D from current growth, time 50: 0.096670
D from momentum sum: 0.096670
D from leading law: 0.104720
D(full)/D(law) at temperature 0.02: 0.997228
T^2 coefficient, from sum: 6.931
T^2 coefficient, 7 pi^2/10: 6.909
EXAMPLE INPUTS (rough, regime of Cs2CoCl4)
J/kB: 3.0 K
Site spacing: 0.74 nm
Area per chain: 0.32 nm^2
Temperature: 0.3 K
Chosen spin mean free path: 100 nm
EXAMPLE RESULTS
kB T/J: 0.10
Velocity v: 290.6 m/s
Thermal conductance quantum: 0.2839 pW/K
D per chain, law: 1.650e-10 W m/(K s)
D per cross-section, law: 5.158e+08 W/(m K s)
Lifetime: 0.344 ns
Half-width of broadened peak: 0.463 GHz
Spin dc conductivity: 0.177 W/(m K)
NEGLECTED EFFECTS
Finite T, D(full)/D(law): 0.9231
Finite T, first correction only: 0.9309
Ising ratio from doublet projection: 0.25
Velocity factor, mean field: 1.1592
Velocity factor, 12-site ring: 1.1465
Rough ordering temperature: 0.2 K
Ordering temperature / T: 0.67
Rough upper doublet: 15 K
Upper doublet Boltzmann factor: 1.9e-22
Bare exchange / doublet gap: 0.050
Rough sound speed: 2000 m/s
Chosen phonon path: 1 mm
Phonon heat capacity: 0.413 J/(m^3 K)
Phonon conductivity: 0.275 W/(m K)
OK
```
